# Ground state and quantum defects of a one-dimensional soft-Coulomb atom: a numerical check

```python
# Soft-Coulomb atom H = -1/2 d2/dx2 - 1/r, r = sqrt(x^2+a^2), Hartree atomic units.
# Under test: for a^2=2, psi0=(1+r)exp(-r) is the ground state with E=-1/2, and the
# quantum defects mu_n = n - nu_n (nu=(-2E)^(-1/2), n = 1 + nodes at x>0, per parity)
# tend to delta(inf)/pi, where the zero-energy solution is u = A(f cos delta - g sin delta),
# f = sqrt(x) J1(z), g = sqrt(x) Y1(z), z = sqrt(8x).
# WKB estimate: mu = 3/4 (even) or 1/4 (odd) - (Delta - phi2)/pi.
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.integrate import quad, solve_ivp
from scipy.special import j0, j1, y0, y1, kn, gamma, beta
from scipy.constants import physical_constants

pi = np.pi
eV = physical_constants['Hartree energy in eV'][0]
a2 = 2.0
a = np.sqrt(a2)
mp.mp.dps = 30

# ---- symbolic: eigenfunction and factorization
x, R, A2 = sp.symbols('x R A2', positive=True)
r = sp.sqrt(x**2 + A2)
psi = (1 + r)*sp.exp(-r)
to_R = lambda e: e.subs(x, sp.sqrt(R**2 - A2))
resid = to_R(-sp.diff(psi, x, 2)/2 - psi/r + psi/2)*sp.exp(R)
assert sp.simplify(sp.expand(resid) - (A2/2 - 1)/R) == 0
Wsup = x/(1 + r)
assert sp.simplify(to_R((sp.diff(psi, x) + Wsup*psi)/x)) == 0
assert sp.simplify((to_R(Wsup**2 - sp.diff(Wsup, x)) - 1 + 2/R).subs(A2, 2)) == 0

# ---- norm of psi0
psi0 = lambda t: (1 + np.sqrt(t*t + a2))*np.exp(-np.sqrt(t*t + a2))
norm_quad = 2*quad(lambda t: psi0(t)**2, 0, np.inf, epsabs=1e-13, epsrel=1e-12)[0]
K = [kn(i, 2*a) for i in range(4)]
norm_formula = 2*a*(K[1] + a*(K[0] + K[2]) + a2*(3*K[1] + K[3])/4)
assert abs(norm_quad - norm_formula) < 1e-10

# ---- spectrum by mapped sinc-DVR, x = s + s^3/30
def spectrum(soft2, h, smax):
    idx = np.arange(-int(smax/h), int(smax/h) + 1)
    s = h*idx
    xs, J = s + s**3/30, 1 + s**2/10
    schwarz = 0.2/J - 1.5*(0.2*s/J)**2
    d = idx[:, None] - idx[None, :]
    T = np.where(d % 2 == 0, 1.0, -1.0)/(h*h*np.where(d == 0, 1, d)**2)
    np.fill_diagonal(T, pi**2/(6*h*h))
    H = T/np.outer(J, J) + np.diag(-1/np.sqrt(xs**2 + soft2) - schwarz/(4*J**2))
    E, C = np.linalg.eigh(H)
    return E[:41], C[:, :41], xs, h*J

E, C, xs, wts = spectrum(a2, 0.12, 43.0)
nu = (-2*E)**-0.5
nu_coarse = (-2*spectrum(a2, 0.15, 40.0)[0])**-0.5
grid_err = np.max(np.abs(nu - nu_coarse))
assert grid_err < 1e-7
assert abs(E[0] + 0.5) < 1e-10
overlap = abs(C[:, 0] @ (np.sqrt(wts)*psi0(xs)))/np.sqrt(norm_formula)
assert abs(overlap - 1) < 1e-9
E19, E21 = spectrum(1.9, 0.2, 20.0)[0][0], spectrum(2.1, 0.2, 20.0)[0][0]
assert E19 < -0.503 and E21 > -0.497
for N in range(41):
    v = C[:, N]
    assert abs(v @ v[::-1] - (-1)**N) < 1e-8
    half = v[xs > 0]
    half = half[np.abs(half) > 1e-6*np.abs(half).max()]
    assert np.sum(half[1:]*half[:-1] < 0) == N//2
ns = np.arange(1, 21)
nus = {'even': nu[0:40:2], 'odd': nu[1:40:2]}
mus = {p: ns - nus[p] for p in nus}
assert np.all(nus['odd'] > ns)

# ---- zero-energy Coulomb pair
def pair(t):
    z = np.sqrt(8*t)
    return np.sqrt(t)*j1(z), np.sqrt(t)*y1(z), np.sqrt(2)*j0(z), np.sqrt(2)*y0(z)
fm = lambda t: mp.sqrt(t)*mp.besselj(1, mp.sqrt(8*t))
gm = lambda t: mp.sqrt(t)*mp.bessely(1, mp.sqrt(8*t))
for t in (0.3, 7.0):
    f, g, fp, gp = pair(t)
    tm = mp.mpf(t)
    assert abs(mp.diff(fm, tm) - fp) < 1e-12 and abs(mp.diff(gm, tm) - gp) < 1e-12
    assert abs(mp.diff(fm, tm, 2) + 2*fm(tm)/tm) < 1e-15
    assert abs(mp.diff(gm, tm, 2) + 2*gm(tm)/tm) < 1e-15
    assert abs(f*gp - fp*g - 1/pi) < 1e-12
nt = mp.mpf('3.7')
action = mp.quad(lambda t: mp.sqrt(abs(2/t - 1/nt**2)), [0, nt**2, 2*nt**2])
assert abs(action - mp.pi*nt) < 1e-10

# decaying Coulomb solution tends to f cos(pi nu) + g sin(pi nu), error ~ 1/nu^2
def whittaker_phase_error(n_eff):
    p1, p2 = mp.mpf(1), mp.mpf('2.5')
    u1, u2 = [mp.re(mp.whitw(n_eff, mp.mpf(1)/2, 2*t/n_eff)) for t in (p1, p2)]
    cf = u1*gm(p2) - u2*gm(p1)
    cg = fm(p1)*u2 - fm(p2)*u1
    dev = mp.atan(cg/cf)/mp.pi - n_eff
    return float(abs(dev - mp.nint(dev)))
werr1, werr2 = whittaker_phase_error(mp.mpf('50.3')), whittaker_phase_error(mp.mpf('100.3'))
assert werr2 < 1e-3 and 3.5 < werr1/werr2 < 4.5

# ---- threshold defects
def local_delta(t, u, up):
    f, g, fp, gp = pair(t)
    return np.arctan2(-(f*up - fp*u), -(g*up - gp*u))
tail = lambda s2, X: -s2*X**-1.5/(3*np.sqrt(2))

def delta_schroedinger(s2, parity, X):
    start = [1.0, 0.0] if parity == 'even' else [0.0, 1.0]
    sol = solve_ivp(lambda t, y: [y[1], -2*y[0]/np.sqrt(t*t + s2)], [0, X], start,
                    method='DOP853', rtol=1e-11, atol=1e-12)
    u = sol.y[0][1:]
    nodes = np.sum(u[1:]*u[:-1] < 0)
    f, g, _, _ = pair(X)
    phi = np.arctan2(g, f)
    phi += 2*pi*round((np.sqrt(8*X) - 0.75*pi - phi)/(2*pi))
    d = local_delta(X, sol.y[0, -1], sol.y[1, -1])
    return d + 2*pi*round((nodes*pi - phi - d)/(2*pi))

def taylor_start(parity, t):
    return (1 - t*t/a, -2*t/a) if parity == 'even' else (t - t**3/(3*a), 1 - t*t/a)

def delta_variable_phase(parity, X, x0=1e-4):
    def rhs(z, d):
        t = z*z/8
        rr = np.sqrt(t*t + a2)
        f, g, _, _ = pair(t)
        return [-2*pi*a2/(t*rr*(rr + t))*(f*np.cos(d[0]) - g*np.sin(d[0]))**2*z/4]
    d0 = local_delta(x0, *taylor_start(parity, x0))
    sol = solve_ivp(rhs, [np.sqrt(8*x0), np.sqrt(8*X)], [d0], method='DOP853',
                    rtol=1e-11, atol=1e-12, max_step=0.5)
    return sol.y[0, -1]

d_small = [local_delta(t, *taylor_start('even', t)) for t in (1e-4, 1e-12, 1e-40)]
assert pi/2 < d_small[0] < d_small[1] < d_small[2] < pi and pi - d_small[2] < 0.05
assert abs(local_delta(1e-6, *taylor_start('odd', 1e-6))) < 1e-4

X = 1.0e4
mu_inf, mu_vp, mu_fit, ritz_b, dX = {}, {}, {}, {}, {}
for p in ('even', 'odd'):
    dX[p] = delta_schroedinger(a2, p, X)
    mu_inf[p] = (dX[p] + tail(a2, X))/pi
    drop = dX[p] - delta_schroedinger(a2, p, 1.0e3)
    assert abs(drop/(tail(a2, 1.0e3) - tail(a2, X)) - 1) < 0.05
    mu_vp[p] = (delta_variable_phase(p, X) + tail(a2, X))/pi
    fit = np.polynomial.Polynomial.fit(nus[p][5:]**-2.0, mus[p][5:], 4)
    mu_fit[p], ritz_b[p] = fit(0.0), fit.deriv()(0.0)
    assert abs(mu_inf[p] - mu_vp[p]) < 1e-7
    assert abs(mu_inf[p] - mu_fit[p]) < 1e-6
    scaled = (mus[p] - mu_inf[p])*nus[p]**2
    assert abs(scaled[14]/scaled[19] - 1) < 0.02 and abs(scaled[19]/ritz_b[p] - 1) < 0.02
assert mu_inf['odd'] < 0 and mu_inf['odd'] < mu_inf['even'] < mu_inf['odd'] + 1

# ---- WKB estimates
Delta = lambda c: 2*np.sqrt(2*pi*c)*gamma(0.75)/gamma(0.25)
phi2 = lambda c: -beta(1.5, 0.25)/(64*np.sqrt(2*c))
def half_line(fun):
    return quad(fun, 0, 3, epsabs=1e-12)[0] + quad(fun, 3, np.inf, epsabs=1e-12, limit=200)[0]
Delta_quad = half_line(lambda t: -2*np.sqrt(2)*np.expm1(-0.25*np.log1p(a2/t**4)))
w = (2/r.subs(A2, 2))**sp.Rational(-1, 4)
second = sp.lambdify(x, w*sp.diff(w, x, 2)/2, 'numpy')
phi2_quad = half_line(lambda t: 2*t*second(t*t))
assert abs(Delta_quad - Delta(a)) < 1e-8 and abs(phi2_quad - phi2(a)) < 1e-8
base = {'even': 0.75, 'odd': 0.25}
wkb1 = lambda p, c: base[p] - Delta(c)/pi
wkb2 = lambda p, c: wkb1(p, c) + phi2(c)/pi
big, mu_big = 50.0, {}
for p in base:
    assert abs(wkb2(p, a) - mu_inf[p]) < 0.03
    mu_big[p] = (delta_schroedinger(big**2, p, 1e5) + tail(big**2, 1e5))/pi
    assert abs(mu_big[p] - wkb2(p, big)) < 0.1*abs(phi2(big)/pi)
assert abs(mu_big['even'] - mu_big['odd'] - 0.5) < 1e-6

# ---- output
print(f"a^2 = {a2:.1f} bohr^2, a = {a:.6f} bohr; 1 hartree = {eV:.6f} eV")
print("K0..K3(2a) =", " ".join(f"{k:.8f}" for k in K))
print(f"int psi0^2 dx = {norm_formula:.8f} bohr (quadrature {norm_quad:.8f})")
print(f"normalization constant = {norm_formula**-0.5:.8f} bohr^-1/2")
print(f"DVR points {len(xs)}, x_max = {xs[-1]:.0f} bohr, max grid change of nu = {grid_err:.1e}")
print(f"E0 (DVR) = {E[0]:.11f} hartree = {E[0]*eV:.4f} eV; overlap = {overlap:.10f}")
print(f"E0(a^2=1.9) = {E19:.6f}, E0(a^2=2.1) = {E21:.6f} hartree")
print(f"E1-E0 = {E[1]-E[0]:.7f} hartree = {(E[1]-E[0])*eV:.4f} eV")
for p in ('even', 'odd'):
    print(f"{p}: n, E (hartree), nu, mu_n, (mu_n-mu)*nu^2")
    for n in (1, 2, 3, 4, 5, 10, 15, 20):
        v = nus[p][n-1]
        print(f"  {n:2d} {-0.5/v**2:.9f} {v:10.7f} {n-v:10.7f} {(n-v-mu_inf[p])*v*v:8.5f}")
print(f"Whittaker phase error/pi: nu=50.3 {werr1:.2e}, nu=100.3 {werr2:.2e}")
print("even delta at x=1e-4,1e-12,1e-40 bohr (rad):", " ".join(f"{d:.4f}" for d in d_small))
print(f"X = {X:.0f} bohr, tail of delta = {tail(a2, X):.3e} rad")
for p in ('even', 'odd'):
    print(f"{p}: delta(X) = {dX[p]:.8f} rad")
    print(f"  mu: Schroedinger {mu_inf[p]:.7f}, phase eq {mu_vp[p]:.7f}, levels {mu_fit[p]:.7f}")
    print(f"  Ritz b = {ritz_b[p]:.5f}")
    v0 = 10 - mu_inf[p]
    v1 = v0 - ritz_b[p]/v0**2
    print(f"  n=10 nu: mu only {v0:.6f}, Ritz {v1:.6f}, DVR {nus[p][9]:.6f}")
    print(f"  n=10 E (hartree): mu only {-0.5/v0**2:.9f}, Ritz {-0.5/v1**2:.9f}")
    print(f"  WKB mu: first order {wkb1(p, a):.5f}, second order {wkb2(p, a):.5f}")
    print(f"  a=50 bohr: mu {mu_big[p]:.6f}, WKB1 {wkb1(p, big):.6f}, WKB2 {wkb2(p, big):.6f}")
print(f"Delta = {Delta(a):.6f} rad, Delta/pi = {Delta(a)/pi:.6f}")
print(f"phi2 = {phi2(a):.6f} rad, phi2/pi = {phi2(a)/pi:.6f}")
print(f"Gamma(3/4) = {gamma(0.75):.6f}, Gamma(1/4) = {gamma(0.25):.6f}, B(3/2,1/4) = {beta(1.5, 0.25):.6f}")
print(f"mu_even - mu_odd = {mu_inf['even']-mu_inf['odd']:.6f} (a=50: {mu_big['even']-mu_big['odd']:.7f})")
print("finished without a failed check")
```

It prints:

```
a^2 = 2.0 bohr^2, a = 1.414214 bohr; 1 hartree = 27.211386 eV
K0..K3(2a) = 0.04239177 0.04937991 0.07730864 0.15871084
int psi0^2 dx = 1.05242137 bohr (quadrature 1.05242137)
normalization constant = 0.97477677 bohr^-1/2
DVR points 717, x_max = 2686 bohr, max grid change of nu = 1.7e-12
E0 (DVR) = -0.50000000000 hartree = -13.6057 eV; overlap = 1.0000000000
E0(a^2=1.9) = -0.511051, E0(a^2=2.1) = -0.489694 hartree
E1-E0 = 0.2670967 hartree = 7.2681 eV
even: n, E (hartree), nu, mu_n, (mu_n-mu)*nu^2
   1 -0.500000000  1.0000000  0.0000000 -0.10095
   2 -0.133828859  1.9329032  0.0670968 -0.12646
   3 -0.058857370  2.9146377  0.0853623 -0.13238
   4 -0.032740883  3.9078673  0.0921327 -0.13458
   5 -0.020784830  4.9046923  0.0953077 -0.13562
  10 -0.005101054  9.9004524  0.0995476 -0.13702
  15 -0.002252250 14.8996729  0.1003271 -0.13728
  20 -0.001262670 19.8994014  0.1005986 -0.13737
odd: n, E (hartree), nu, mu_n, (mu_n-mu)*nu^2
   1 -0.232903337  1.4652008 -0.4652008 -0.12906
   2 -0.084777904  2.4285311 -0.4285311 -0.13830
   3 -0.042818626  3.4171862 -0.4171862 -0.14134
   4 -0.025681383  4.4124094 -0.4124094 -0.14265
   5 -0.017083575  5.4099795 -0.4099795 -0.14333
  10 -0.004617083 10.4064151 -0.4064151 -0.14433
  15 -0.002106724 15.4056914 -0.4056914 -0.14454
  20 -0.001200822 20.4054297 -0.4054297 -0.14462
Whittaker phase error/pi: nu=50.3 1.13e-04, nu=100.3 2.84e-05
even delta at x=1e-4,1e-12,1e-40 bohr (rad): 2.7383 3.0203 3.1068
X = 10000 bohr, tail of delta = -4.714e-07 rad
even: delta(X) = 0.31713007 rad
  mu: Schroedinger 0.1009455, phase eq 0.1009455, levels 0.1009455
  Ritz b = -0.13748
  n=10 nu: mu only 9.899055, Ritz 9.900458, DVR 9.900452
  n=10 E (hartree): mu only -0.005102495, Ritz -0.005101049
  WKB mu: first order 0.10860, second order 0.09826
  a=50 bohr: mu -3.065539, WKB1 -3.063799, WKB2 -3.065538
odd: delta(X) = -1.27260323 rad
  mu: Schroedinger -0.4050823, phase eq -0.4050823, levels -0.4050823
  Ritz b = -0.14471
  n=10 nu: mu only 10.405082, Ritz 10.406419, DVR 10.406415
  n=10 E (hartree): mu only -0.004618266, Ritz -0.004617080
  WKB mu: first order -0.39140, second order -0.40174
  a=50 bohr: mu -3.565539, WKB1 -3.563799, WKB2 -3.565538
Delta = 2.015024 rad, Delta/pi = 0.641402
phi2 = -0.032481 rad, phi2/pi = -0.010339
Gamma(3/4) = 1.225417, Gamma(1/4) = 3.625610, B(3/2,1/4) = 3.496077
mu_even - mu_odd = 0.506028 (a=50: 0.5000000)
finished without a failed check
```
